\section*{Comments on the oscillator-strength sum rules of a crystal}

Independent electrons at zero temperature move in a real, local, periodic potential $V(\mathbf r)$ without spin--orbit coupling, so that $H=p^2/2m+V$. The Bloch states $|n\mathbf k\rangle$ have energies $E_n(\mathbf k)$ and are normalised in the crystal volume $\Omega$. Units are SI, the electron charge is $-e$ with $e>0$, and fields vary as $e^{-i\omega t}$, with $\varepsilon=\varepsilon_1+i\varepsilon_2$ the relative dielectric function. The light has zero wave vector and is polarised along a real unit vector $\hat{\mathbf e}$. Its macroscopic field acts on every electron. Bands are taken not to touch, unless a group of touching bands is named.

With $p_{n'n}=\langle n'\mathbf k|\hat{\mathbf e}\cdot\mathbf p|n\mathbf k\rangle$ and $k_e=\hat{\mathbf e}\cdot\mathbf k$, define
\begin{equation}
f_{n'n}=\frac{2|p_{n'n}|^2}{m(E_{n'}-E_n)},\qquad
\frac{1}{m^*_n}=\frac{1}{\hbar^2}\frac{\partial^2E_n}{\partial k_e^2}.
\label{def}
\end{equation}
The two rules under comment are
\begin{equation}
\sum_{n'\neq n}f_{n'n}(\mathbf k)=1-\frac{m}{m^*_n(\mathbf k)},
\label{mass}
\end{equation}
\begin{equation}
\int_0^\infty\omega\,\varepsilon_2(\omega)\,d\omega=\frac{\pi}{2}\,\frac{Ne^2}{\varepsilon_0m},
\label{fsum}
\end{equation}
where $N$ is the density of all electrons that $H$ describes.

\subsection*{Comment 1. Where the 1 and the minus sign come from}

\textbf{Problem.} Derive (\ref{mass}) from the change of $E_n$ under a small shift of $\mathbf k$.

\textbf{Solution.} Write $\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}$. The periodic part $u_{n\mathbf k}$ is an eigenfunction of $H(\mathbf k)=(\mathbf p+\hbar\mathbf k)^2/2m+V$. A shift by $s\hat{\mathbf e}$ gives
\begin{equation}
H(\mathbf k+s\hat{\mathbf e})=H(\mathbf k)+\frac{\hbar s}{m}\,\hat{\mathbf e}\cdot(\mathbf p+\hbar\mathbf k)+\frac{\hbar^2s^2}{2m}.
\label{shift}
\end{equation}
Between periodic parts, $\hat{\mathbf e}\cdot(\mathbf p+\hbar\mathbf k)$ has the matrix elements $p_{n'n}$, because $\mathbf p$ acting on $e^{i\mathbf k\cdot\mathbf r}u$ produces $e^{i\mathbf k\cdot\mathbf r}(\mathbf p+\hbar\mathbf k)u$. The term of order $s^2$ in the energy has two sources: the last term of (\ref{shift}) in first order, and the middle term in second order. Together they give
\begin{equation}
\frac12\frac{\partial^2E_n}{\partial k_e^2}=\frac{\hbar^2}{2m}+\frac{\hbar^2}{m^2}\sum_{n'\ne n}\frac{|p_{n'n}|^2}{E_n-E_{n'}}.
\end{equation}
Multiplication by $2m/\hbar^2$ turns the left side into $m/m^*_n$ and the right side into $1-\sum f_{n'n}$. This is (\ref{mass}).

The 1 is thus the free-electron curvature. The minus sign is level repulsion: a state above $n$ has $f_{n'n}\ge0$ and lowers the curvature, and a state below raises it. The lowest band has no states below it, so it obeys $m/m^*\le1$ at every $\mathbf k$.

\subsection*{Comment 2. A case in which the sum has one term}

\textbf{Problem.} Two plane waves with wave numbers $q+g$ and $q-g$ along $\hat{\mathbf e}$ are coupled by a Fourier component $U>0$ of the potential. The zone boundary lies at $q=0$ and the reciprocal-lattice vector has length $2g$. Evaluate both sides of (\ref{mass}) for the lower band.

\textbf{Solution.} The Hamiltonian is the matrix
\begin{equation}
H(q)=\frac{\hbar^2(q^2+g^2)}{2m}+\begin{pmatrix}\hbar^2gq/m&U\\U&-\hbar^2gq/m\end{pmatrix},
\end{equation}
with eigenvalues
\begin{equation}
E_\pm=\frac{\hbar^2(q^2+g^2)}{2m}\pm R,\qquad R=\sqrt{(\hbar^2gq/m)^2+U^2}.
\end{equation}
The momentum matrix is diagonal with entries $\hbar(q\pm g)$. Its part $\hbar q$ is a multiple of the unit matrix and does not connect the two orthogonal eigenvectors. The remaining part gives $|p_{+-}|=\hbar gU/R$. The energy difference is $2R$, hence
\begin{equation}
f_{+-}=\frac{\hbar^2g^2}{m}\,\frac{U^2}{R^3}.
\label{two}
\end{equation}
For the other side, differentiate the root twice:
\begin{equation}
\frac{d^2R}{dq^2}=\left(\frac{\hbar^2g}{m}\right)^2\frac{U^2}{R^3}.
\end{equation}
So $(m/\hbar^2)\,d^2E_-/dq^2=1-f_{+-}$, as (\ref{mass}) demands. The rule survives the restriction to two waves because the term of order $s^2$ in (\ref{shift}) is still $\hbar^2s^2/2m$ times the unit matrix.

At the boundary itself, with $T=\hbar^2g^2/m$, the lower band has $m/m^*=1-T/U$. Exchange of the two states reverses the sign of $f$, so the upper band has $m/m^*=1+T/U$. For $U<T$ the lower mass is negative there, while the upper mass is positive and smaller than $m$.

\subsection*{Comment 3. Why the curvature of a full band drops out}

\textbf{Problem.} Show that the zone average of $m/m^*_n$ vanishes. Then explain how a nearly free electron, whose mass is close to $m$ at most $\mathbf k$, can comply.

\textbf{Solution.} $E_n(\mathbf k)$ is smooth and has the period of the reciprocal lattice. Its integral over one primitive cell therefore does not change when the argument is shifted:
\begin{equation}
\int_{\rm cell}E_n(\mathbf k+s\hat{\mathbf e})\,d^3k=\int_{\rm cell}E_n(\mathbf k)\,d^3k .
\end{equation}
Two derivatives with respect to $s$, taken at $s=0$, give
\begin{equation}
\int_{\rm cell}\frac{\partial^2E_n}{\partial k_e^2}\,d^3k=0 .
\label{full}
\end{equation}
By (\ref{mass}) the zone average of $\sum_{n'}f_{n'n}$ is then 1. The direction $\hat{\mathbf e}$ need not be a symmetry axis.

If $M$ bands touch one another but no band outside the group, use $W=\sum E_n$ over the group. As the trace of $H(\mathbf k)$ restricted to the group, $W$ is smooth and periodic, and (\ref{full}) holds for it. Strengths between two members cancel in pairs, since $f_{nn'}=-f_{n'n}$. The strength leaving the group then averages to $M$ per $\mathbf k$ and spin.

For the nearly free electron, integrate (\ref{two}) over the zone length $-g<q<g$. Since $f_{+-}=(m/\hbar^2)\,d^2R/dq^2$, the integral is a difference of slopes:
\begin{equation}
\frac{1}{2g}\int_{-g}^{g}f_{+-}\,dq=\frac{T}{\sqrt{T^2+U^2}} .
\label{mean}
\end{equation}
This tends to 1 as $U\to0$. In the same limit $f_{+-}$ tends to zero at every fixed $q\neq0$, while its value $T/U$ at $q=0$ grows without bound. The strength contracts onto the zone boundary but keeps its area. At finite $U$ the mean (\ref{mean}) stays below 1 because two plane waves do not form a periodic band: the slopes of $E_-$ at $q=\pm g$ differ.

\subsection*{Comment 4. From strengths to the absorption integral}

\textbf{Problem.} Obtain the interband part of $\varepsilon_2$ and its first moment. Occupied final states are blocked, whereas the sum in (\ref{mass}) includes them. Why does this do no harm?

\textbf{Solution.} For the field $E_0\cos\omega t$ along $\hat{\mathbf e}$, take the vector potential with amplitude $E_0/\omega$. The coupling $e\mathbf A\cdot\mathbf p/m$ has an absorbing part of magnitude $eE_0|p_{n'n}|/(2m\omega)$. The term in $A^2$ is uniform in space and causes no transitions between bands. The golden rule gives the transition rate, each transition takes up $\hbar\omega$, and the absorbed power density is $\tfrac12\varepsilon_0\omega\varepsilon_2E_0^2$. Equating the two expressions for the power yields
\begin{equation}
\varepsilon_2^{\rm inter}=\frac{\pi e^2}{\varepsilon_0m^2\omega^2\Omega}\sum_{\rm occ}\sum_{\rm empty}|p_{n'n}|^2\,\delta(E_{n'}-E_n-\hbar\omega).
\label{eps}
\end{equation}
The first sum runs over occupied states $n\mathbf k$ with spin, the second over empty $n'$ at the same $\mathbf k$ and spin. Multiply by $\omega$ and integrate. For a transition energy $\Delta$,
\begin{equation}
\int_0^\infty\frac{\delta(\Delta-\hbar\omega)}{\omega}\,d\omega=\frac1\Delta ,
\end{equation}
and so
\begin{equation}
\int_0^\infty\omega\,\varepsilon_2^{\rm inter}\,d\omega=\frac{\pi}{2}\,\frac{e^2}{\varepsilon_0m}\,\frac1\Omega\sum_{\rm occ}\sum_{\rm empty}f_{n'n}.
\end{equation}
Now extend the inner sum to all $n'\neq n$. The added terms join two occupied states, and each pair enters twice, as $f_{n'n}$ and as $f_{nn'}=-f_{n'n}$. They add up to zero, so (\ref{mass}) may be inserted:
\begin{equation}
\frac1\Omega\sum_{\rm occ}\sum_{\rm empty}f_{n'n}=N-N_D,\qquad N_D=\frac1\Omega\sum_{\rm occ}\frac{m}{m^*_n}.
\label{ND}
\end{equation}
For a full group of touching bands, the sum of $m/m^*_n$ is read as $(m/\hbar^2)\,\partial^2W/\partial k_e^2$.

If every occupied band is full, (\ref{full}) gives $N_D=0$ and (\ref{fsum}) is proved for an insulator. In a metal the interband part falls short by $N_D$. Every term on the left of (\ref{ND}) is non-negative, so $N_D\le N$.

\subsection*{Comment 5. Where the missing part sits in a metal}

\textbf{Problem.} Show that the intraband current supplies the remainder $N_D$, whatever the damping rate.

\textbf{Solution.} In a field $E$ along $\hat{\mathbf e}$, $\hbar\,dk_e/dt=-eE$. The velocity $v=\hbar^{-1}\partial E_n/\partial k_e$ then changes at the rate $-eE/m^*_n$. Summed over occupied states, and with one relaxation rate $\gamma$ assumed for the whole current, the current density $j$ obeys
\begin{equation}
\frac{dj}{dt}=\frac{N_De^2}{m}E-\gamma j .
\end{equation}
The conductivity is $\sigma=(N_De^2/m)/(\gamma-i\omega)$, and ${\rm Re}\,\sigma=\varepsilon_0\omega\varepsilon_2$. Therefore
\begin{equation}
\omega\,\varepsilon_2^{\rm Drude}=\frac{N_De^2}{\varepsilon_0m}\,\frac{\gamma}{\omega^2+\gamma^2},\qquad
\int_0^\infty\omega\,\varepsilon_2^{\rm Drude}\,d\omega=\frac{\pi}{2}\,\frac{N_De^2}{\varepsilon_0m}.
\label{drude}
\end{equation}
The rate $\gamma$ sets the width and leaves the area unchanged. Adding the interband part restores (\ref{fsum}) with the full $N$:
\begin{equation}
\int_0^\infty\omega\,\varepsilon_2\,d\omega=\frac{\pi}{2}\,\frac{e^2}{\varepsilon_0m}\,\bigl[N_D+(N-N_D)\bigr].
\end{equation}

\subsection*{Comment 6. $N_D$ is not the number of conduction electrons}

\textbf{Problem.} A conduction band has the form $E=-2t\cos(k_ea)$ with $t>0$, and no dispersion across $\hat{\mathbf e}$. It holds $n_c$ electrons per volume in the states $|k_e|<k_F$, and all lower bands are full. Find $N_D/n_c$ as a function of the filling $\nu=k_Fa/\pi$.

\textbf{Solution.} The full bands contribute nothing to $N_D$. The curvature of the conduction band is $2ta^2\cos(k_ea)$, and its mean over the occupied interval is $2ta^2\sin(k_Fa)/(k_Fa)$. With the mass at the band bottom, $m_b=\hbar^2/(2ta^2)$,
\begin{equation}
\frac{N_D}{n_c}=\frac{m}{m_b}\,\frac{\sin\pi\nu}{\pi\nu}.
\label{fill}
\end{equation}
For $\nu\to0$ this is $m/m_b$, and for $\nu\to1$ it vanishes.

If $m_b<m$, a weakly filled band has $N_D>n_c$. The strengths of its electrons then add up to a negative number. By Comment 1 this requires lower bands, which are occupied here. Their blocked transitions into the conduction band balance the account, and $N_D\le N$ still holds.

\subsection*{Comment 7. Copper-like metal: the d electrons enter}

\textbf{Problem.} A model of a copper-like wiring metal has an assumed density of $n_a=$ 80 atoms per nm$^3$. Each atom is assumed to supply ten electrons, which fill the five lowest bands (the d group), and one conduction electron. The conduction band touches no other band. Further assumptions are an optical mass ratio $m_{\rm opt}/m=$ 1.5, defined by $N_D=n_am/m_{\rm opt}$, a damping energy $\hbar\gamma=$ 0.05 eV, and an interband onset $E_0=$ 2 eV. Above the onset the interband part is assumed to follow
\begin{equation}
\hbar\omega\,\varepsilon_2^{\rm inter}=\frac{\pi}{2}(\hbar\omega_I)^2\,\frac{\hbar\omega-E_0}{w^2}\,e^{-(\hbar\omega-E_0)/w},
\label{shape}
\end{equation}
with $w=$ 10 eV. Fix $\omega_I$ by the sum rule. Then find how many electrons per atom an absorption integral counts when it stops at the photon energy $E$.

\textbf{Solution.} The model contains 11 electrons per atom, so $N=11n_a$. The full d group adds nothing to $N_D$. With $\omega_p^2=Ne^2/(\varepsilon_0m)$ and $\omega_D^2=N_De^2/(\varepsilon_0m)$, the split reads
\begin{equation}
\omega_I^2=\omega_p^2-\omega_D^2 .
\end{equation}
The energies are $\hbar\omega_p=$ 34.8 eV, $\hbar\omega_D=$ 8.58 eV and $\hbar\omega_I=$ 33.8 eV.

Define the running count per atom by
\begin{equation}
\nu_{\rm eff}(E)=\frac{2\varepsilon_0m}{\pi n_ae^2}\int_0^{E/\hbar}\omega\,\varepsilon_2\,d\omega .
\end{equation}
Integration of (\ref{drude}) and (\ref{shape}) gives, for $E\ge E_0$ and $u=(E-E_0)/w$,
\begin{equation}
\nu_{\rm eff}=\frac{m}{m_{\rm opt}}\,\frac{2}{\pi}\arctan\frac{E}{\hbar\gamma}+\left(11-\frac{m}{m_{\rm opt}}\right)\left[1-(1+u)e^{-u}\right].
\label{count}
\end{equation}

\begin{center}
\begin{tabular}{rrrr}
$E$ (eV) & Drude & interband & sum\\
\hline
2 & 0.656 & 0 & 0.656\\
5 & 0.662 & 0.382 & 1.04\\
20 & 0.666 & 5.55 & 6.22\\
80 & 0.666 & 10.3 & 10.96
\end{tabular}
\end{center}

At the onset the count is below 1, although each atom has one conduction electron. Two reductions act. The optical mass lowers the Drude area to 0.667 per atom, and the Lorentzian tail beyond $E_0$ removes a further 0.011. If the tail is ignored, the inverse of the count yields an apparent mass ratio of 1.52, which is larger than the assumed one. Division of the count by $(2/\pi)\arctan(E_0/\hbar\gamma)$ before inversion recovers $m_{\rm opt}/m$.

The count passes 1 at $E=$ 4.80 eV. This does not mark the exhaustion of the conduction electron. At that energy the Drude part supplies 0.662 and transitions above the onset supply 0.338.

The interband total of 10.3 per atom must not be read as ten d electrons plus a remainder from the conduction electron. Let $B\ge0$ be the strength per atom from the d group into occupied conduction states, which is blocked. The d group has a total strength of 10, so its allowed transitions carry $10-B$. For the conduction electron the same pairs enter with the opposite sign, so its allowed transitions carry $1-m/m_{\rm opt}+B$. The sum is
\begin{equation}
(10-B)+\left(1-\frac{m}{m_{\rm opt}}+B\right)=11-\frac{m}{m_{\rm opt}} .
\end{equation}
The blocked strength $B$ cancels. In this model the sum rule fixes the total that enters above $E_0$, and it leaves open how that total is shared between d and conduction electrons.